# Why steadily laser-evaporated material can be hottest below its surface

Suppose that a laser evaporates a partly transparent solid or melt, and that its surface is taken to be the hottest place because the light enters there. Heat then flows from the surface into the interior, or at best not at all. Yet evaporation consumes latent heat at the surface itself, and light absorbed over a finite depth deposits no finite power in a layer of zero thickness. Nothing would pay for the vapour. The error also has a practical side: the vapour pressure that decides whether the material boils internally would be evaluated at the wrong temperature.

The remedy is a temperature that first rises with depth. A model with constant properties shows when this happens, how deep the maximum lies and how hot it becomes.

## The energy balance in the frame of the surface

Let the condensed material fill $z>0$, with its evaporating surface at $z=0$. The surface recedes at constant speed $v$. In the frame that moves with it, the material approaches the surface at speed $v$, in the direction of negative $z$, and the temperature $T(z)$ is steady. Far inside, $T\to T_0$ and $T'\to0$, where a prime means a derivative with respect to $z$.

The density is $\rho$, the specific heat $c$ and the conductivity $k$. The absorbed intensity is $I$, with reflected light already subtracted, and $1/a$ is the absorption depth. The light reaching depth $z$ is $Ie^{-az}$, so the power absorbed per volume is $aIe^{-az}$. The vapour is taken to be transparent and to return no heat to the surface.

The energy flux in the direction of positive $z$ has a conductive part $-kT'$ and a part carried by the moving material, $-\rho cv(T-T_0)$. In a steady state the derivative of their sum equals the absorbed power per volume. After a change of sign,

$$kT''+\rho cvT'+aIe^{-az}=0. \qquad (1)$$

The surface condition follows from an energy balance over a box that encloses the surface and reaches a small distance $\varepsilon$ into the material. The mass $\rho v$ per area and time enters as condensed matter and leaves as vapour, which requires the power $\rho vL$, where $L$ is the latent heat per mass at the surface temperature. The kinetic energy of the vapour is neglected. The light absorbed in the box, $I(1-e^{-a\varepsilon})$, vanishes as $\varepsilon\to0$. Conduction is the remaining supply. The heat flux towards the surface, in the direction of negative $z$, is $+kT'$, hence

$$kT'(0)=\rho vL>0. \qquad (2)$$

The positive sign is the core of the explanation. Heat must arrive at the surface from inside, so the material just inside must be hotter than the surface.

## Why there is one maximum

Equation (2) fixes the slope at the surface. The rest of the profile follows for any positive source $q(z)$ in place of $aIe^{-az}$. With the diffusivity $D=k/(\rho c)$ and $b=v/D$, division of (1) by $k$ gives $T''+bT'=-q/k$. Multiplication by $e^{bz}$ turns the left side into a single derivative:

$$\left(e^{bz}T'\right)'=e^{bz}(T''+bT')=-\frac{q}{k}e^{bz}<0. \qquad (3)$$

The quantity $e^{bz}T'$ therefore decreases steadily with depth. It has the same sign as $T'$, so the slope can change sign once at most. It starts positive, by (2). It must become negative somewhere, since the temperature rises from its surface value $T_s>T_0$ and has to return to $T_0$. There is thus exactly one maximum, at a depth $z_m>0$.

The same equation shows that absorption in depth is not sufficient by itself. Without a heat sink at the surface, $T'(0)=0$, and integration of (3) from the surface gives

$$T'(z)=-\frac{e^{-bz}}{k}\int_0^z q(u)e^{bu}\,du\le0.$$

The surface is then the hottest point, even if the source is strongest some distance inside. Heat that cannot leave through the surface accumulates there until the outward gradient is gone. In the steady state, the buried maximum needs both ingredients: heating in depth and a heat demand at the surface. During warm-up, a source that is strongest inside can produce a buried maximum for a time without any surface demand.

## The surface temperature does not know the absorption depth

Integrate (1) from $z$ to infinity. The first two terms contribute $-kT'(z)-\rho cv[T(z)-T_0]$, because their upper limits vanish. The source contributes $Ie^{-az}$. Therefore

$$kT'+\rho cv(T-T_0)=Ie^{-az}. \qquad (4)$$

At $z=0$, with (2), this becomes

$$I=\rho v\left[L+c(T_s-T_0)\right]. \qquad (5)$$

Every unit of mass that leaves has been heated from $T_0$ to $T_s$ and then vaporised. It is useful to define the latent share of the absorbed power,

$$f=\frac{\rho vL}{I}=\frac{L}{L+c(T_s-T_0)},\qquad 1-f=\frac{\rho cv(T_s-T_0)}{I}. \qquad (6)$$

One more relation is needed, since (5) contains both $v$ and $T_s$. Evaporation kinetics supplies it:

$$\rho v=\eta\,p(T_s)\sqrt{\frac{M}{2\pi RT_s}},\qquad p(T)=p_1\exp\left[\frac{LM}{R}\left(\frac1{T_b}-\frac1T\right)\right]. \qquad (7)$$

Here $p$ is the saturated vapour pressure, $p_1$ is one atmosphere, $T_b$ is the boiling temperature at that pressure, $M$ is the molar mass of the vapour and $R$ is the gas constant. The factor $\eta$ allows for vapour that returns to the surface and for a surface that releases vapour more slowly than the kinetic maximum. The pressure law assumes an ideal vapour and a constant $L$.

Neither $a$ nor $k$ appears in (5) and (7). At fixed absorbed intensity, the absorption depth and the conductivity change the interior profile but leave the surface temperature and the recession speed alone. A correct surface temperature is therefore no evidence that the interior has been described correctly.

## Depth and height of the maximum

For the exponential source, integrate (3) from $0$ to $z$ and use $T'(0)=fI/k$:

$$e^{bz}T'(z)=\frac{fI}{k}-\frac{aI}{k}\int_0^z e^{-(a-b)u}\,du
=\frac Ik\left[f-\frac{a}{a-b}\left(1-e^{-(a-b)z}\right)\right]. \qquad (8)$$

At the maximum the bracket vanishes, so $e^{-(a-b)z_m}=1-f(1-b/a)$. Taking the logarithm gives

$$z_m=-\frac{1}{a-b}\ln\left[1-f\left(1-\frac ba\right)\right]. \qquad (9)$$

For $a>b$ the argument of the logarithm lies between 0 and 1, and $z_m$ is positive. For $a<b$ the argument exceeds 1, but $a-b$ is negative as well, and $z_m$ is again positive. At $a=b$ the integral in (8) is simply $z$, which gives $z_m=f/a$.

The height follows from (4), where $T'=0$ at the maximum:

$$T_{\max}-T_0=\frac{I}{\rho cv}e^{-az_m}. \qquad (10)$$

Subtracting $T_s-T_0=(1-f)I/(\rho cv)$ from (6) gives the overheating relative to the surface,

$$T_{\max}-T_s=\frac{I}{\rho cv}\left[e^{-az_m}-(1-f)\right]. \qquad (11)$$

As a test of the algebra, (1) was solved numerically as a boundary-value problem for $b/a=0.05$, 1 and 4, each with $f=0.2$, 0.75 and 0.95. The nine depths agreed with (9) to a relative difference of $1.5\times10^{-9}$ or better.

Subtracting (10), written as $\rho cv(T_{\max}-T_0)=Ie^{-az_m}$, from (5) shows where the latent heat comes from:

$$\rho vL=I\left(1-e^{-az_m}\right)+\rho cv(T_{\max}-T_s). \qquad (12)$$

The first term is the light absorbed between the surface and the maximum. The second is heat given up by the material as it cools on its last stretch to the surface. No heat is conducted through the plane of the maximum. Light absorbed below that plane warms the incoming material.

## Two limits

The length $1/b=D/v$ is the thermal depth, over which heat can diffuse inwards against the approaching material. When it is much larger than the absorption depth, $b\ll a$, set $b=0$ in (8) at fixed $f$:

$$T'\simeq\frac Ik\left[e^{-az}-(1-f)\right],\qquad z_m\simeq-\frac1a\ln(1-f).$$

Integration from $0$ to $z_m$, with $e^{-az_m}=1-f$, gives

$$T_{\max}-T_s\simeq\frac Ik\left[\frac{1-e^{-az_m}}{a}-(1-f)z_m\right]
=\frac{I}{ka}\left[f+(1-f)\ln(1-f)\right]. \qquad (13)$$

The scale is $I/(ka)$, the temperature difference needed to conduct the flux $I$ across one absorption depth. The bracket grows with $f$, since its derivative is $-\ln(1-f)>0$. For small $f$ it is close to $f^2/2$: a weak surface demand makes both the slope and the distance over which it acts small. Shallow absorption or high conductivity suppresses the overheating.

In the opposite limit, $b\gg a$, the material arrives so fast that heat hardly diffuses relative to it. Equation (9) becomes $z_m\simeq b^{-1}\ln(fb/a)$ when $fb/a\gg1$. Then $az_m\to0$, the exponential in (11) tends to 1, and

$$T_{\max}-T_s\to\frac{fI}{\rho cv}=\frac Lc.$$

Nearly all the light has been stored as sensible heat before the material reaches a thin boundary layer, where the excess is converted into latent heat. Because $e^{-az_m}<1$, (11) also shows that $L/c$ is an upper bound for the overheating at any $b/a$. Long before such a value is approached, a real material can boil inside, and the model ceases to apply.

## Light absorbed in a surface skin

Some light may be absorbed in a very thin skin, for example a dark surface layer. Let its share of the total absorbed intensity be $s$, with the rest absorbed exponentially in depth. A box around the whole skin now contains the supply $sI$, so the slope just below it satisfies

$$kT'=\rho vL-sI=(f-s)I.$$

A maximum deep in the material survives if $s<f$. Its depth is given by (9) with $f$ replaced by $(f-s)/(1-s)$, because the remaining demand $(f-s)I$ is compared with the remaining source $(1-s)I$. If $s>f$, the skin supplies more than evaporation consumes and the temperature falls with depth below it.

A skin of finite thickness still has (2) at its outer face, so for $s>f$ the maximum does not disappear but moves to within a few skin thicknesses of the surface, unless $s$ is very close to $f$. This was tested with a skin 1000 times thinner than the main absorption depth, $b/a=0.05$ and $f=0.75$. For $s=0.4$ the computed maximum lay at 0.850 main absorption depths, and for $s=0.9$ at 0.0018. The first value agrees with the modified formula within the 1% allowed for the finite skin.

## An oxide-glass example

Take round parameters in the rough regime of an oxide glass evaporated in vacuum by a carbon-dioxide laser: $I=10$ kW/cm², $1/a=5$ µm, $k=2$ W/(m K), $\rho=2200$ kg/m³, $c=1200$ J/(kg K), $L=10$ MJ/kg, $M=60$ g/mol, $T_b=3000$ K, $T_0=300$ K and $\eta=0.8$. A glass also avoids a separate latent heat of melting. These are not the data of a particular glass. Silica, for instance, evaporates mainly by dissociation into SiO and oxygen, with a mean molar mass near 40 g/mol; using that value in (7) lowers the surface temperature found below by about 70 K and changes the overheating by about 2 K.

Equations (5) and (7) give $T_s=2779$ K and $v=3.50$ mm/s. The energy balance can be verified directly. The mass flux is $\rho v=7.71$ kg/(m² s), and each kilogram takes $10$ MJ of latent heat and $1200\times2479$ J $=2.975$ MJ of sensible heat. The product is $1.00\times10^8$ W/m², or 10 kW/cm². The latent share is $f=10/12.975=0.771$.

The latent flux of 7.71 kW/cm² requires a surface slope of $7.71\times10^7/2$ K/m, which is 38.5 K/µm. The thermal depth is 216 µm, so $b/a=5/216=0.0231$, and (9) gives

$$z_m=-\frac{5\ \text{µm}}{0.9769}\ln(1-0.7707\times0.9769)=7.16\ \text{µm}.$$

The maximum temperature is 2885 K, an overheating of 106 K. The slow-recession formula (13), with $I/(ka)=250$ K and a bracket of 0.433, gives 108 K. Of the latent flux, light absorbed above the maximum supplies 7.61 kW/cm² and cooling of the approaching material 0.10 kW/cm². The remaining light, about 2.4 kW/cm², is absorbed below the maximum.

## How the maximum develops

A separate one-dimensional simulation starts with the whole solid at 300 K and lets (7) set the speed at every instant. After 1 ms the surface is at 1628 K, evaporation is negligible, and the maximum is at the surface within the grid spacing of 0.2 µm. After 10 ms the surface has reached 2744 K, but the overheating is only 49 K and the maximum is 4.1 µm deep. After 100 ms the values are 99 K and 6.8 µm. At 3 s they match the steady solution within the 1% demanded of the test.

The slow growth of the overheating, while the surface is already near its final temperature, can be explained by the formulas above. Heat crosses the absorption depth in about $(5\ \text{µm})^2/D=33$ µs, with $D=0.758$ mm²/s. The region near the surface therefore adjusts quickly to the current latent share. The whole thermal layer adjusts on the scale $D/v^2=62$ ms, and until then it draws extra heat inwards. At 2744 K, (7) gives a mass flux 0.724 times the steady value, so the current latent share is $0.724\times0.771=0.558$. Inserted in (13), this gives 49 K, in agreement with the simulation.

To test the cause, the simulation was repeated with the latent heat removed from the surface balance, while the vapour-pressure law was kept. After 1 s the maximum was at the surface, which had risen to 2942 K. The light was still absorbed over 5 µm. What had gone was the surface demand.

## What limits the prediction

In real glass under a carbon-dioxide laser, the assumption of constant properties is a major weakness. Absorption depth and conductivity both vary with temperature, and radiation inside hot glass can carry heat. At fixed intensity, speed and latent share, halving the absorption depth or doubling the conductivity lowers the overheating to 53 K; doubling the absorption depth raises it to 207 K. Each such change alone thus alters the figure of 106 K by a factor of about two. Changes can also combine: doubling the absorption depth and halving the conductivity together raises it to 396 K. The exposure matters too: a pulse much shorter than 62 ms does not reach this steady state from a cold start.

Thermal radiation from the surface, with an emissivity of 0.9, amounts to 3.0% of the absorbed intensity. If all of it left at the surface itself, it would be a second surface sink and strengthen the effect: solving the balance again with this loss gives an overheating of 108 K at 7.3 µm. Hot glass, however, is largely transparent to much of this radiation, which then comes from the interior. Such a loss leaves less power for evaporation without adding a demand at the surface. If all of it comes from well below the absorption depth, the latent share falls by about 3% to 0.747, and (13) then gives an overheating about 8 K lower. Sideways conduction may matter more. If the temperature rise follows a Gaussian beam of $1/e^2$ radius $w=1$ mm, its sideways second derivatives on the axis sum to $-8(T_s-T_0)/w^2$. Multiplied by $k$ and the thermal depth, this gives a loss of about 9% of $I$. That is only a rough size. Under strong evaporation the surface temperature varies much less across the beam than the intensity does, and the heated layer is thicker where recession is slower, so even the direction of the sideways exchange can differ. If the one-dimensional steady profile is applied at each radius of the same beam, the same kind of estimate gives a gain of about 8% of $I$ on the axis instead of a loss. The thermal energy $RT_s/M$ of the vapour is 3.9% of $L$, which indicates the size of the correction from vapour flow in (2).

Internal boiling is a further limit, provided that bubbles can start. The vapour pressure is 112 Torr at the surface temperature but 291 Torr at the maximum. A vapour bubble must overcome surface tension $\gamma$, which needs a radius of at least $2\gamma/p$ if the outside pressure is neglected. With $\gamma=0.3$ N/m this radius is 15 µm at the maximum, twice the depth $z_m$. A spherical bubble centred there would meet the surface before it could grow by itself. With the other parameters fixed and the outside pressure still neglected, the two lengths become equal at 15 kW/cm²; the recoil pressure of the vapour would raise this value somewhat. A bubble centred a little below the maximum has more room and would fit from about 13 kW/cm², again without outside pressure, if the vapour pressure is taken at the temperature of its centre; averaged over the bubble wall, it gives about 14 kW/cm². These values depend strongly on $\eta$. A surface that evaporates less readily must be hotter to consume the same power: with $\eta=0.3$ it reaches 2889 K at 10 kW/cm², and the critical radius at the maximum falls to 6.3 µm, less than the depth of 7.0 µm. The overheating itself hardly changes, at 103 K. Evaporation coefficients reported for silica are smaller still, of the order of a few hundredths. With $\eta=0.02$ the surface reaches 3245 K, the overheating is 95 K and the critical radius is only 0.5 µm, so the threshold intensities above belong to the model parameters and not to silica. This is a geometric estimate and not a nucleation rate. In a pure melt, the work of forming a critical bubble, $16\pi\gamma^3/(3p^2)$, is more than $10^9$ times the thermal energy $k_BT$ in the example, where $k_B$ is the Boltzmann constant, so such bubbles would not form by thermal fluctuations. Bubbles already present or dissolved gas could start the boiling, possibly at lower intensity. Where they exist, the smooth solution should not be trusted far above the intensity of the example, or even at that intensity if $\eta$ is much smaller than 0.8. Nor can a one-dimensional calculation tell whether the flat surface remains flat.

An opaque, metal-like material lies at the other end. With $k=50$ W/(m K) and an absorption depth of 10 nm, but the same intensity, speed, heat capacity and latent share, the model puts the maximum 15 nm below the surface and only 9 mK above its temperature. The sign of the slope in (2) is unchanged, but for most purposes the surface may then be treated as the hottest place, and the light as a surface source. That replacement is justified by the small value of $I/(ka)$, not by an absence of latent heat.

The numerical output below lists the values for the example and most of its variations.

## Table of computed values

```
absorbed intensity: 10 kW/cm2
absorption depth: 5 um
conductivity: 2 W/(m K)
density: 2200 kg/m3
specific heat: 1200 J/(kg K)
latent heat: 10 MJ/kg
molar mass of vapour: 60 g/mol
boiling temperature at 1 atm: 3000 K
far temperature: 300 K
net evaporation factor: 0.8 (no unit)
surface temperature: 2779.2 K
vapour pressure at surface temperature: 112.4 Torr
recession speed: 3.503 mm/s
latent share f: 0.7707 (no unit)
diffusivity: 0.7576 mm2/s
thermal depth D/v: 216.3 um
ratio b/a: 0.02312 (no unit)
inward slope at surface: 38.54 K/um
depth of maximum: 7.155 um
maximum temperature: 2884.9 K
overheating above surface: 105.7 K
overheating, slow-recession limit: 108.3 K
latent flux: 7.707 kW/cm2
simulated light absorbed above maximum: 7.609 kW/cm2
simulated cooling flux above maximum: 0.09775 kW/cm2
simulation t = 1 ms: surface 1628.0 K, peak depth 0.00 um, overheating 0.0 K
simulation t = 10 ms: surface 2744.4 K, peak depth 4.05 um, overheating 48.8 K
simulation t = 100 ms: surface 2776.3 K, peak depth 6.76 um, overheating 98.8 K
simulation t = 3000 ms: surface 2779.2 K, peak depth 7.15 um, overheating 105.7 K
time scale D/v^2: 61.73 ms
no latent heat: simulated surface temperature: 2942.1 K
no latent heat: peak depth: 0 um
skin test, latent share: 0.75 (no unit)
skin share 0.4: peak depth / main depth: 0.8503 (no unit)
skin share 0.9: peak depth / main depth: 0.00179 (no unit)
emissivity: 0.9 (no unit)
thermal radiation / absorbed intensity: 3.04 %
overheating with radiation loss: 108.3 K
peak depth with radiation loss: 7.309 um
beam radius (1/e2): 1 mm
lateral conduction estimate / intensity: 8.58 %
vapour thermal energy R*Ts/M / latent heat: 3.85 %
overheating, conductivity doubled: 53.48 K
overheating, absorption depth halved: 53.48 K
overheating, absorption depth doubled: 206.7 K
surface tension: 0.3 N/m
vapour pressure at maximum: 291.1 Torr
critical bubble radius at maximum: 15.46 um
intensity where critical bubble fits: 15.03 kW/cm2
opaque case (50 W/(m K), 10 nm): peak depth: 14.73 nm
opaque case: overheating: 8.66 mK
largest relative depth error, solver vs formula: 1.5e-09 (no unit)
```
